\section*{Zero-field splitting of the positive carbon antisite-vacancy pair in SiC}

\section*{Question}

The carbon antisite-vacancy pair in SiC is a carbon atom on a silicon site next to a missing carbon atom. In its positive charge state I count an odd number of electrons and conclude that the spin is $1/2$. A spin-$1/2$ level is a Kramers doublet, which stays degenerate without a magnetic field. Does it follow that this defect cannot show any ground-state zero-field splitting? If I saw lines at tens of MHz at zero field, would I have to blame another defect or charge state?

\section*{Answer}

No, neither conclusion follows. You are right that an orbitally non-degenerate electronic doublet has no fine-structure parameters $D$ and $E$. But an odd count does not by itself give $S=1/2$, Kramers' theorem does not forbid splittings between different pairs, and a nuclear spin can remove the protection altogether. A nearby $^{13}$C or $^{29}$Si nucleus therefore splits the ground manifold at zero magnetic field.

\subsection*{What the count and Kramers' theorem give}

The vacancy is bordered by four dangling bonds, one on the antisite carbon and three on silicon atoms. They hold four electrons in the neutral defect and three in the positive one. Three electrons in four orbitals can have $S=1/2$ or $S=3/2$.

Let $T$ be time reversal. It is antiunitary, so $\langle\phi|\chi\rangle=\langle T\chi|T\phi\rangle$, and for an odd number of electrons $T^2=-1$. Setting $\phi=\psi$ and $\chi=T\psi$ gives
\begin{equation}
\langle\psi|T\psi\rangle=\langle T^2\psi|T\psi\rangle=-\langle\psi|T\psi\rangle=0 .
\end{equation}
If $H$ commutes with $T$, then $\psi$ and $T\psi$ are orthogonal states of equal energy. Static electric fields and strain commute with $T$, so they cannot split such a pair. The theorem says nothing about the distance from one pair to the next.

\subsection*{Why a spin doublet has no $D$}

For $S=1/2$ the spin matrices, in units of $\hbar$, obey $S_iS_j+S_jS_i=\delta_{ij}/2$. With a symmetric tensor $D_{ij}$,
\begin{equation}
\sum_{ij}D_{ij}S_iS_j=\frac12\sum_{ij}D_{ij}(S_iS_j+S_jS_i)
=\frac14\sum_i D_{ii},
\end{equation}
which is a constant and shifts both states equally. The dipolar coupling among the three electrons gives the same answer: it is a rank-2 tensor in spin space, and acting on spin $1/2$ it produces only spins $3/2$ and $5/2$, so its matrix elements within $S=1/2$ vanish.

A quartet behaves differently. Take $H/h=D(S_z^2-5/4)+E(S_x^2-S_y^2)$. The states $m=3/2$ and $m=-1/2$ form the block
\begin{equation}
\begin{pmatrix}D&\sqrt3E\\ \sqrt3E&-D\end{pmatrix},
\end{equation}
with eigenvalues $\pm\sqrt{D^2+3E^2}$. The other two states give the same pair of values. The result is two Kramers pairs separated by $2\sqrt{D^2+3E^2}$, or 101.5 MHz for $D=50$ MHz and $E=5$ MHz.

Energy decides between doublet and quartet. In a four-orbital Hubbard model, let $\epsilon_C$ be the carbon orbital energy relative to silicon, $-t_{CSi}$ and $-t_{SiSi}$ the hopping elements, and $U$ the on-site repulsion. For $\epsilon_C=-1.0$ eV, $t_{CSi}=t_{SiSi}=0.4$ eV and $U=1.0$ eV, the ground state has $\langle S^2\rangle=0.75$ and the lowest quartet lies 1.41 eV higher. Adding an exchange term $-J\sum_{a<b}\mathbf S_a\cdot\mathbf S_b$ with $J=4$ eV gives $\langle S^2\rangle=3.75$, so $S=3/2$ with the same electron count. In this symmetric model the ground level consists of two degenerate quartets, because the third parallel electron enters a twofold orbital. That $J$ is deliberately large; in this model the quartet already drops below the doublet near $J\approx1.3$ eV. The example shows a gap in the counting argument and is not an estimate for SiC.

\subsection*{The orbital condition}

In a hexagonal polytype such as 4H-SiC, the pair can lie along the crystal axis or off it. On the axis, the undistorted defect has threefold symmetry, as every such pair has in cubic SiC. The third electron may then enter a non-degenerate $a_1$ orbital or a twofold $e$ orbital. The parameters above give the first case, with a single ground pair.

In the second case there are four ground states before spin-orbit coupling. Let that coupling act as a spin-dependent hopping around the silicon ring,
\begin{equation}
H_{so}=i\kappa\sigma_z(R-R^\dagger),\qquad R|j\rangle=|j+1\rangle .
\end{equation}
The $e$ states $|m\rangle=3^{-1/2}\sum_j e^{2\pi i mj/3}|j\rangle$, $m=\pm1$, satisfy $R|m\rangle=e^{-2\pi i m/3}|m\rangle$. For spin $\sigma=\pm1$,
\begin{equation}
i\kappa\sigma\left(e^{-2\pi im/3}-e^{2\pi im/3}\right)
=2\kappa\sigma\sin\frac{2\pi m}{3}=\sqrt3\,\kappa\,\sigma m .
\end{equation}
Two states have $\sigma m=1$ and two have $\sigma m=-1$, so there are two Kramers pairs a distance $2\sqrt3\kappa$ apart.

Now raise one silicon orbital by $\delta$. Within the $e$ states this adds $\delta/3$ to both diagonal elements and an off-diagonal element of size $\delta/3$. Without repulsion, and neglecting the mixing of $e$ with the $a_1$ orbitals, the gap is
\begin{equation}
\Delta=2\sqrt{(\sqrt3\kappa)^2+(\delta/3)^2}
=\sqrt{(2\sqrt3\kappa)^2+(2\delta/3)^2}.
\end{equation}
For $\kappa=0.05$ meV and $\delta=0.5$ meV this is $\sqrt{0.1732^2+0.3333^2}=0.3756$ meV.

With $\epsilon_C=-1.0$ eV, $t_{CSi}=1.0$ eV, $t_{SiSi}=0.2$ eV and $U=1.0$ eV, the third electron does enter $e$. At $\delta=0$ the spin-orbit splitting is then 0.171 meV, or 41.4 GHz: a zero-field splitting of a spin-$1/2$ manifold, with each pair intact. This value is for a rigid lattice. A degenerate $e$ state also couples to lattice distortions, the Jahn-Teller effect, which can reduce the spin-orbit splitting strongly: in a linear coupling model, by a factor of about 7 when the Jahn-Teller energy equals one vibrational quantum. At $\delta=20$ meV the next pair lies 11.9 meV up, and the ground pair is isolated again. In a hexagonal polytype, a pair lying off the crystal axis has at most a mirror plane, so symmetry requires no orbital degeneracy there.

\subsection*{One nuclear spin at zero field}

Take an isolated electronic doublet and one nucleus with $I=1/2$. Time reversal now acts on both spins, the total spin is an integer, and $T^2=+1$. The Kramers argument no longer applies to the complete states. Along the principal axes of the hyperfine tensor,
\begin{equation}
\frac Hh=\sum_{k=1}^3A_kS_kI_k=\frac14\sum_{k=1}^3A_kP_k,
\qquad P_k=\sigma_k\otimes\sigma_k .
\end{equation}
The $P_k$ commute and have eigenvalues $s_k=\pm1$. Since $\sigma_1\sigma_2=i\sigma_3$,
\begin{equation}
P_1P_2=(i\sigma_3)\otimes(i\sigma_3)=-P_3 ,
\end{equation}
so $s_1s_2=-s_3$, and hence $s_1s_2s_3=-1$. With the electron spin written first, the states and their signs $(s_1,s_2,s_3)$ are
\begin{align}
(|\uparrow\uparrow\rangle\pm|\downarrow\downarrow\rangle)/\sqrt2&:\quad(\pm,\mp,+),\\
(|\uparrow\downarrow\rangle\pm|\downarrow\uparrow\rangle)/\sqrt2&:\quad(\pm,\pm,-).
\end{align}
All four allowed sign sets occur once, and the levels are
\begin{equation}
\frac Eh=\frac{s_1A_1+s_2A_2+s_3A_3}{4},\qquad s_1s_2s_3=-1 .
\end{equation}

As an example, let the antisite carbon be $^{13}$C in an off-axis pair, with round model values $A=(100,120,200)$ MHz. Then
\begin{align}
(-,-,-)&:\ (-100-120-200)/4=-105\ \text{MHz},\\
(+,+,-)&:\ (100+120-200)/4=5\ \text{MHz},\\
(+,-,+)&:\ (100-120+200)/4=45\ \text{MHz},\\
(-,+,+)&:\ (-100+120+200)/4=55\ \text{MHz}.
\end{align}
No degeneracy is left. Two allowed sign sets differ in two signs $i,j$, so each gap is $|A_i\pm A_j|/2$: here 10, 40, 50, 110, 150 and 160 MHz. Lines at tens of MHz are therefore compatible with the positive charge state.

These lines can be driven magnetically. The electron operator $S_k$ anticommutes with the two $P_j$ having $j\neq k$, so it flips those two signs. It connects different levels with a matrix element of size $1/2$, and its expectation value in each of the four states is zero.

For an on-axis pair with $A=(110,110,200)$ MHz, the levels are $-105$, 5, 50 and 50 MHz. The remaining degeneracy comes from $A_1=A_2$, not from Kramers' theorem, and a distortion that makes $A_1\ne A_2$ removes it.

With two spin-$1/2$ nuclei the total spin is half-integer again. Adding an isotropic coupling of $-10$ MHz to the off-axis example gives four doublets, at $-105.1$, 4.8, 44.5 and 55.8 MHz. Pairing returns, but the splittings stay.

\subsection*{Telling it from a stray magnetic field}

Let $\mathbf B$ lie along axis 3, with electron and nuclear Zeeman frequencies $\nu_e$ and $\nu_n$ and the added term $\nu_eS_3-\nu_nI_3$. In the basis $|\uparrow\uparrow\rangle,|\downarrow\downarrow\rangle$,
\begin{equation}
\frac Hh=\frac{A_3}{4}+
\begin{pmatrix}(\nu_e-\nu_n)/2&(A_1-A_2)/4\\(A_1-A_2)/4&-(\nu_e-\nu_n)/2\end{pmatrix}.
\end{equation}
The gap is twice the square root of the squared diagonal plus the squared off-diagonal element:
\begin{equation}
\Delta\nu=\sqrt{(\nu_e-\nu_n)^2+\left(\frac{A_1-A_2}{2}\right)^2}.
\end{equation}
In 50 $\mu$T, roughly the Earth's field, $\nu_e=1.401$ MHz and $\nu_n=0.535$ kHz. The 10 MHz gap moves only to 10.098 MHz, whereas a defect without nuclear spin acquires a splitting of 1.401 MHz that is linear in $B$. Extrapolating to $B=0$ separates the two. If $A_1=A_2$, this particular gap is also linear, but the gaps to the other levels remain.

In the opposite limit, $\nu_e$ much larger than the couplings, the off-diagonal elements can be dropped. The nuclear spin then shifts the electron energy difference by $\pm A_3/2$, giving two electron-spin lines at $\nu_e\pm A_3/2$. The zero-field splitting and this familiar hyperfine doublet come from the same tensor.

\subsection*{How this bears on real SiC}

A nucleus close to a dangling bond can have couplings of order 100 MHz, but the tensors above are not computed for this defect, and the Hubbard parameters do not predict its orbital order. With rough natural shares of 1.1\% for $^{13}$C and 4.7\% for $^{29}$Si, the chance of at least one spin-carrying nucleus among the four nearest is
\begin{equation}
1-0.989\times0.953^3=0.144 .
\end{equation}
So about 14\% of defects have a nuclear spin on a nearest site. How strongly it couples depends on how the electron spin is shared, and the sharing is uneven: in the first Hubbard example about 69\% sits on the carbon orbital and about 10\% on each silicon. By comparison, the specific example, a $^{13}$C antisite with three spinless silicon neighbours, applies to about $0.011\times0.953^3=0.95\%$.

Real crystals break the assumption of a single coupled nucleus. The second nucleus above moves the levels by up to 0.83 MHz. Remote nuclei, treated as point dipoles on a cubic lattice more than 0.30 nm from the vacancy, give an rms splitting of about 0.5 MHz in a defect with no closer nuclear spin, if the electron is placed at the vacancy centre. Placing it on one of the neighbouring atoms, with the same set of nuclei, raises the rms to about 0.85 MHz, mostly through rare defects with a close nucleus. Moving the cutoff to 0.32 nm, past the shell at 0.31 nm, lowers the two values to about 0.39 and 0.51 MHz, so only the order of magnitude is meaningful. This is not the width of the 10 MHz line: in the four states of the one-nucleus example the electron spin averages to zero, so weak fields from remote nuclei shift those levels only in second order. This needs non-degenerate levels; the twofold 50 MHz level of the on-axis example is split in first order. Contact coupling to the remote nuclei and relaxation broadening are left out, so the linewidth is not predicted here.

Temperature limits the signal too. For the 110 MHz gap, the population difference divided by the sum of the two populations is $6.6\times10^{-4}$ at 4 K and $8.8\times10^{-6}$ at 300 K in thermal equilibrium. Detection may therefore need optical polarization or another way to create unequal populations.

If you do see zero-field lines, first ask whether they belong to a minority of defects. For defects with one strongly coupled spin-$1/2$ nucleus, fit gaps $|A_i\pm A_j|/2$; with two or more such nuclei, the full spin Hamiltonian has to be diagonalized. Once a residual magnetic field has been ruled out, a splitting shared by every defect, including those without a strongly coupled nucleus, points instead to a quartet, to orbital degeneracy, to another defect, or to a charge state with an even electron count, for which $S=1$ and a true $D$ are possible. The numerical output lists most of the values used here.

\section*{Table of computed values}
\begin{verbatim}
Largest Kramers pair mismatch, 3 electrons: 1.1e-14 eV
Lowest gap, 4 electrons, same model: 2.163 eV
Hubbard U: 1.0 eV; spin-orbit kappa: 0.050 meV
Case A eps_C, t_CSi, t_SiSi: -1.00 0.40 0.40 eV
Case A one-electron levels: -1.60 -0.20 0.40 0.40 eV
Case A ground <S^2>: 0.750; degeneracy 2
Case A degeneracy with spin-orbit: 2
Case A first excitation: 0.427 eV
Case A lowest quartet above ground: 1.412 eV
Case A plus exchange J = 4.0 eV: ground <S^2> 3.750
Case E eps_C, t_CSi, t_SiSi: -1.00 1.00 0.20 eV
Case E one-electron levels: -2.46 0.20 0.20 1.06 eV
Case E degeneracy without spin-orbit: 4
Case E degeneracy with spin-orbit: 2
Case E spin-orbit splitting, U=0: 0.1732 meV
Case E spin-orbit splitting, U on: 0.1712 meV
  the same as a frequency: 41.39 GHz
Case E gap, U=0, delta 0.5 meV: 0.3756 meV
Case E gap, U on, delta 20 meV: 11.93 meV
S=3/2 gap for D=50, E=5 MHz: 101.49 MHz
Basal hyperfine A1 A2 A3: 100.00 120.00 200.00 MHz
Basal zero-field levels: -105.00 5.00 45.00 55.00 MHz
Basal zero-field gaps: 10.00 40.00 50.00 110.00 150.00 160.00 MHz
Axial hyperfine A1 A2 A3: 110.00 110.00 200.00 MHz
Axial zero-field levels: -105.00 5.00 50.00 50.00 MHz
Second nucleus coupling: -10.0 MHz
Pair energies with two nuclei: -105.13 4.78 44.52 55.83 MHz
Largest level shift by second nucleus: 0.83 MHz
Weak field: 50 uT
Splitting in it without nuclear spin: 1.401 MHz
Nuclear Zeeman frequency of 13C: 0.535 kHz
Upper basal gap at zero field: 10.000 MHz
Upper basal gap in weak field: 10.098 MHz
Natural share of 13C: 1.1 %; of 29Si: 4.7 %
Defects with spin among 4 nearest nuclei: 14.4 %
Lattice constant 0.436 nm; dipole cutoff 0.30 nm
Rms splitting from remote dipoles: 0.496 MHz
Lowest basal gap: 110.00 MHz
Its relative population difference, 4 K: 6.60e-04
Its relative population difference, 300 K: 8.80e-06
\end{verbatim}
